# Segregation-broadened profile of a buried SiGe layer

## Statement

A SiGe well of $N$ monolayers with nominal Ge fraction $x_0$ is grown on Ge-free Si and capped with Si. Each time a new monolayer is added, a fixed fraction $R$ of the Ge in the layer just covered moves up into the new layer, with $0<R<1$. The layers are numbered $n=1,2,\dots$ from the first monolayer of the well. The Ge fraction left in a buried layer is

$$
x_n=\begin{cases}x_0\,(1-R^{\,n}), & 1\le n\le N,\\[4pt] x_0\,(1-R^{N})\,R^{\,n-N}, & n> N.\end{cases}\tag{1}
$$

With a uniform monolayer spacing $d$, the trailing edge in the cap is an exponential with decay length

$$
\lambda=\frac{d}{\ln(1/R)} .\tag{2}
$$

The following properties accompany the profile.

- **Peak.** The largest buried fraction is $x_N=x_0(1-R^N)$, in the last layer of the nominal well.
- **Ge in the cap.** For a cap of unlimited thickness, the amount of Ge beyond the nominal well, in monolayers, is $x_0(1-R^N)R/(1-R)$.
- **Centroid and variance.** In the same limit, and in units of layers,
$$
\bar n=\frac{N+1}{2}+\frac{R}{1-R},\qquad \sigma_n^2=\frac{N^2-1}{12}+\frac{R}{(1-R)^2}.\tag{3}
$$
- **Full width at half maximum.** For the smooth curves drawn through the two branches of (1),
$$
W=d\left[N+\frac{\ln(1+R^N)}{\ln(1/R)}\right].\tag{4}
$$

The model has a site condition: the Ge fraction of the growing surface layer must not exceed one. For the well considered here this reads

$$
\frac{x_0(1-R^N)}{1-R}\le 1 .\tag{5}
$$

## Premises and conventions

1. **Layer-by-layer growth.** Monolayer $n+1$ is deposited on a complete monolayer $n$. All monolayers have the same number of sites, and every site is filled by Si or Ge. Fractions are averages over a lateral area that contains many sites.
2. **Nominal composition.** The deposited atoms of layer $n$ have Ge fraction $f_n$, where $f_n=x_0$ for $1\le n\le N$ and $f_n=0$ for $n>N$. The substrate contains no Ge.
3. **Exchange with constant probability.** While layer $n+1$ is being added, a fraction $R$ of the Ge atoms in layer $n$ exchanges places with Si atoms of layer $n+1$. The value of $R$ is the same for all layers and does not depend on composition.
4. **Freezing.** After layer $n+1$ is complete, the composition of layer $n$ no longer changes. Later bulk interdiffusion is excluded.
5. **No loss.** Ge neither desorbs nor enters the surface other than through the nominal supply $f_n$.

Two fractions have to be kept apart. The symbol $u_n$ denotes the Ge fraction of layer $n$ while it is the complete top layer, before layer $n+1$ is added. The symbol $x_n$ denotes the fraction that remains in layer $n$ after it has been covered. Position is measured by $z=nd$ along the growth direction, so $z=0$ is the last plane of the substrate.

## Proof of the profile

### Step 1: the balance for one added layer

Before layer $n+1$ is added, layer $n$ holds the Ge fraction $u_n$. By premise 3 the amount $Ru_n$ leaves it and is replaced by the same amount of Si. What remains is

$$
x_n=(1-R)\,u_n .\tag{6}
$$

The new layer brings its own Ge fraction $f_{n+1}$ and receives the amount $Ru_n$ from below. Therefore

$$
u_{n+1}=f_{n+1}+R\,u_n,\qquad u_1=f_1 .\tag{7}
$$

The starting value follows from the Ge-free substrate, which has nothing to pass on to layer 1.

Each exchange trades one Ge atom for one Si atom, so both layers remain full. The exchange requires enough Si partners in the new layer, which means $Ru_n\le 1-f_{n+1}$. By (7) this is the same as $u_{n+1}\le 1$.

### Step 2: solution of the recurrence

Repeated use of (7) suggests

$$
u_n=\sum_{m=1}^{n}R^{\,n-m}f_m .\tag{8}
$$

This is proved by induction. For $n=1$ the sum is $f_1$, in agreement with (7). If (8) holds for $n$, then

$$
u_{n+1}=f_{n+1}+R\sum_{m=1}^{n}R^{\,n-m}f_m
=\sum_{m=1}^{n+1}R^{\,n+1-m}f_m ,
$$

because the term $m=n+1$ of the last sum equals $f_{n+1}$. Thus (8) holds for every $n\ge1$.

Equation (8) has a direct reading. Ge delivered with layer $m$ must be carried upward $n-m$ times to be in the surface layer $n$, and each transfer contributes a factor $R$.

### Step 3: layers inside the nominal well

For $1\le n\le N$, all terms in (8) have $f_m=x_0$. With $k=n-m$,

$$
u_n=x_0\sum_{k=0}^{n-1}R^k=x_0\,\frac{1-R^n}{1-R}.\tag{9}
$$

The finite geometric sum follows from multiplying it by $1-R$: all intermediate powers cancel and $1-R^n$ remains. Inserting (9) into (6) gives

$$
x_n=x_0(1-R^n),\qquad 1\le n\le N,
$$

which is the first line of (1). The deficit from the nominal fraction is $x_0-x_n=x_0R^n$. It falls by the factor $R$ from each layer to the next.

### Step 4: layers in the cap

For $n>N$ the supply is zero, and (7) becomes $u_{n+1}=Ru_n$ for all $n\ge N$. Starting from $u_N$ and applying this relation $n-N$ times gives

$$
u_n=R^{\,n-N}u_N=x_0\,\frac{1-R^N}{1-R}\,R^{\,n-N}.\tag{10}
$$

Equation (6) then yields

$$
x_n=x_0(1-R^N)R^{\,n-N},\qquad n>N,
$$

which is the second line of (1). At $n=N$ this expression equals $x_0(1-R^N)$, the value of the first line, so the two branches join there.

The first branch increases with $n$ because $R^n$ decreases. The second branch decreases with $n$. Their common value at $n=N$ is therefore the peak.

The same monotonic behaviour holds for $u_n$, since (6) makes it proportional to $x_n$. Its largest value is $u_N$, and the condition $u_n\le1$ for all layers reduces to (5).

### Step 5: the decay length

Replace $n$ by $z/d$ in the second branch. For $z\ge Nd$ the smooth curve through the layer values is

$$
X(z)=x_0(1-R^N)R^{\,z/d-N}
=x_N\exp\!\left[-\frac{z-Nd}{d}\ln\frac1R\right].\tag{11}
$$

Comparison with $x_N\exp[-(z-Nd)/\lambda]$ gives $\lambda=d/\ln(1/R)$, which is (2). The deficit on the leading side, $x_0R^{z/d}=x_0e^{-z/\lambda}$, has the same decay length.

The two sides thus share one length but have different shapes. The leading side approaches the nominal fraction from below, while the trailing side decays to zero beyond the nominal well.

## Proof of the accompanying properties

### Conservation of Ge and the surface layer

Let growth end with layer $M>N$. Layers $1$ to $M-1$ have been covered and obey (1). Layer $M$ has not been covered and retains $u_M$ instead of $(1-R)u_M$.

From (6) and (7),

$$
x_n=u_n-Ru_n=u_n-u_{n+1}+f_{n+1}.
$$

Summation over the covered layers makes the differences of $u$ telescope:

$$
\sum_{n=1}^{M-1}x_n=u_1-u_M+\sum_{n=2}^{M}f_n .
$$

Since $u_1=f_1$,

$$
\sum_{n=1}^{M-1}x_n+u_M=\sum_{n=1}^{M}f_n=Nx_0 .\tag{12}
$$

Segregation redistributes the Ge without changing its amount. By (10), $u_M$ tends to zero as $M\to\infty$, and the buried layers then contain the whole amount $Nx_0$.

In this limit the amount in the cap is

$$
\sum_{n=N+1}^{\infty}x_n=x_0(1-R^N)\sum_{k=1}^{\infty}R^k
=x_0(1-R^N)\frac{R}{1-R}.\tag{13}
$$

By (9) this equals $Ru_N$, the amount carried into the first cap layer. Conservation requires the same amount to be missing from the nominal well.

### Centroid and variance

Equations (6) and (8) give

$$
x_n=\sum_{m=1}^{n}(1-R)R^{\,n-m}f_m .
$$

In a cap of unlimited thickness, a Ge atom delivered with layer $m$ therefore comes to rest in layer $m+k$ with probability

$$
p_k=(1-R)R^k,\qquad k=0,1,2,\dots\tag{14}
$$

The sum of these probabilities is one. Differentiating $\sum_{k\ge0} R^k=1/(1-R)$ once and twice with respect to $R$, which is permitted term by term for a power series with $0<R<1$, gives

$$
\sum_{k\ge0} kR^{k-1}=\frac1{(1-R)^2},\qquad
\sum_{k\ge0} k(k-1)R^{k-2}=\frac2{(1-R)^3}.
$$

Multiplication by $(1-R)R$ and $(1-R)R^2$, respectively, yields

$$
\langle k\rangle=\frac{R}{1-R},\qquad
\langle k(k-1)\rangle=\frac{2R^2}{(1-R)^2}.
$$

The variance of the displacement is then

$$
\langle k(k-1)\rangle+\langle k\rangle-\langle k\rangle^2
=\frac{R^2+R(1-R)}{(1-R)^2}=\frac{R}{(1-R)^2}.
$$

The starting layer $m$ is uniformly distributed over $1,\dots,N$, because each well layer receives the same amount of Ge. Its mean is $(N+1)/2$, and its variance is

$$
\frac{(N+1)(2N+1)}6-\frac{(N+1)^2}{4}=\frac{N^2-1}{12}.
$$

The distribution $p_k$ does not depend on $m$. The starting layer and the displacement are therefore independent, so their means add and their variances add. This proves (3).

### Width at half maximum

The smooth leading curve is $x_0(1-R^{z/d})$ for $0\le z\le Nd$. It rises from zero to the peak $x_0(1-R^N)$. Its half-maximum position $z_1$ satisfies

$$
1-R^{z_1/d}=\frac{1-R^N}{2},
\qquad\text{so}\qquad
R^{z_1/d}=\frac{1+R^N}{2}.
$$

Taking logarithms gives

$$
z_1=\frac{d}{\ln(1/R)}\ln\frac{2}{1+R^N}.
$$

On the trailing curve the half-maximum position $z_2$ satisfies $R^{z_2/d-N}=1/2$, hence

$$
z_2=Nd+\frac{d\ln2}{\ln(1/R)}.
$$

The difference $W=z_2-z_1$ is

$$
W=Nd+\frac{d}{\ln(1/R)}\left[\ln2-\ln\frac2{1+R^N}\right]
=Nd+\frac{d\ln(1+R^N)}{\ln(1/R)},
$$

which proves (4). At fixed $R$, the excess $W-Nd$ tends to zero as $N\to\infty$, whereas the displacement variance $R/(1-R)^2$ does not depend on $N$. The two half-maximum positions then shift by the same distance $\lambda\ln2$. An unchanged half-maximum width consequently does not imply an unsegregated profile.

## Numerical illustration

Consider a well of $N=$ 20 monolayers with nominal Ge fraction $x_0=$ 0.2, carry-over probability $R=$ 0.8 and a Si cap of 40 monolayers. The monolayer spacing is an assumed model parameter, $d=$ 0.14 nm. The lengths below are results of this model.

**Site condition.** The largest surface fraction during growth is $u_N=$ 0.988. It is below one, so (5) is satisfied.

**Peak and decay.** The peak fraction is $x_N=$ 0.198. The decay length is

$$
\lambda=\frac{d}{\ln(1/R)},
$$

which evaluates to 0.627 nm, or 4.48 monolayers. A fall by a factor of ten on the trailing side takes $\lambda\ln10$, which is 1.44 nm.

**Profile.** Equation (1) gives the following buried fractions.

| Layer $n$ | Position $nd$ (nm) | Nominal fraction | Buried fraction $x_n$ |
|---|---:|---:|---:|
| $1$ | 0.14 | 0.2 | 0.0400 |
| $5$ | 0.700 | 0.2 | 0.134 |
| $10$ | 1.40 | 0.2 | 0.179 |
| $N$ | 2.80 | 0.2 | 0.198 |
| $N+1$ | 2.94 | 0 | 0.158 |
| $N+5$ | 3.50 | 0 | 0.0648 |
| $N+10$ | 4.20 | 0 | 0.0212 |

**Ge balance.** The well receives $Nx_0=$ 4 monolayers of Ge. Of these, $Ru_N=$ 0.791 monolayers end up above the nominal well, a share of 19.8 percent. This amount includes the Ge in the uncovered surface layer, whose fraction is $u_M=$ 1.31 × 10⁻⁴.

**Position and width.** In the limit of an unlimited cap, the centroid moves toward the surface by $R/(1-R)=$ 4 layers, or 0.560 nm. The standard deviation grows from 0.807 nm for the nominal well to 1.02 nm. The full width at half maximum is 2.807 nm, compared with the nominal thickness $Nd=$ 2.800 nm. The increase is 0.0514 monolayers, less than one tenth of a layer. In this well, segregation appears mainly as a displaced centroid and an exponential tail, while the half-maximum width stays close to its nominal value.